# Why a bare proton leaves a closed-shell mean-field target spin-unpolarised

Suppose an unrestricted calculation of a proton striking a closed-shell molecule ends with a spin density. Without a result that fixes what should happen, this could be read as magnetism created by the collision, or as a numerical fault. A final spin density of zero would be just as unclear: it might be a law or an accident of the chosen trajectory.

A tempting explanation is that identical orbitals feel identical spin potentials at every time. As it stands this is circular. The potentials at time \(t\) are built from the densities at time \(t\), so they are identical if the densities still are, which is the thing to be shown. The notes below close the circle, then take one by one the contributions that could separate the spins.

## The equations and their assumptions

Atomic units are used in the derivations. The nuclei are fixed, the proton follows a given straight line, and each electron is up or down along one axis. In a finite, real, orthonormal basis let \(P_s\) be the density matrix of spin \(s\). The mean-field equations are

\[
i\dot P_s=[F_s,P_s],\qquad
F_s=h+V(t)+J[P_\uparrow+P_\downarrow]+v_s[n_\uparrow,n_\downarrow].
\]

Here \(h\) holds kinetic energy and nuclear attraction, \(V\) is the Coulomb attraction to the proton, \(J\) is the Hartree potential and \(v_s\) the exchange-correlation potential. The functional is adiabatic: \(v_s\) depends on the present densities alone. Spin-orbit coupling and magnetic fields are left out for now.

**Initial state.** The two sets of occupied orbitals need not be identical. If \(C_\downarrow=C_\uparrow U\) with \(U\) unitary, then

\[
P_\downarrow=C_\uparrow UU^\dagger C_\uparrow^\dagger=C_\uparrow C_\uparrow^\dagger=P_\uparrow .
\]

Equal occupied spaces are enough.

**Proton and Hartree terms.** \(V\) and \(J\) enter both equations in the same form, however strong they are. They can distort the target violently, but they contribute nothing to \(F_\uparrow-F_\downarrow\).

**Exchange and correlation.** This is the one term that can differ. Without a magnetic field, renaming up and down does not change the energy, so \(E_{xc}[a,b]=E_{xc}[b,a]\). Differentiating both sides with respect to \(a\) gives

\[
v_\uparrow[a,b]=v_\downarrow[b,a],
\]

because \(a\) is the first argument on the left and the second on the right. Setting \(b=a\) gives \(v_\uparrow=v_\downarrow\). Equal densities therefore produce equal potentials.

## Closing the circle

Define \(D=P_\uparrow-P_\downarrow\), \(\Delta=F_\uparrow-F_\downarrow\), and the means \(\bar P,\bar F\). Then \(P_{\uparrow,\downarrow}=\bar P\pm D/2\) and \(F_{\uparrow,\downarrow}=\bar F\pm\Delta/2\). When the two equations are subtracted, terms even in the sign cancel and the odd ones double:

\[
i\dot D=[\bar F,D]+[\Delta,\bar P].
\]

Let \(|D|^2=\mathrm{tr}\,D^2\). Its rate of change is \(2\,\mathrm{tr}(D\dot D)\). The first commutator drops out, since \(\mathrm{tr}(D\bar FD)-\mathrm{tr}(DD\bar F)=0\) by cyclic order. For the second, the eigenvalues of \(\bar P\) lie between 0 and 1, so \(|[\Delta,\bar P]|\le2|\Delta|\).

Assume now that the potentials vary smoothly enough near the trajectory that \(|\Delta|\le K(t)|D|\). The previous section showed that \(\Delta=0\) when \(D=0\); this condition adds a finite slope. Then

\[
\frac{d|D|^2}{dt}\le4K|D|^2
\quad\Longrightarrow\quad
|D(t)|\le|D(0)|\exp\!\left(2\int_0^tK\,dt'\right).
\]

If \(D(0)=0\), the right side is zero at every later time. This is the missing part of the argument: a spin difference has to grow from an existing one, because the equations contain no source for it. The unrestricted solution is then the restricted one written twice.

The bound also says what is not guaranteed. A nonzero \(D(0)\), even a rounding error, may grow.

## A violent collision

The example is a 100 keV proton passing 0.10 nm from the silicon nucleus of silane, SiH\(_4\), with Si–H bonds of 0.148 nm. The level is the local spin-density approximation (Slater exchange, VWN correlation) in the 6-31G basis. At \(4.38\times10^6\) m/s the 1.27 nm track takes 0.290 fs.

The down orbitals start as a random unitary mixture of the up orbitals, so the two sets differ visibly while their spaces agree. Polarisation is measured by

\[
M=\int|n_\uparrow-n_\downarrow|\,d^3r .
\]

By the end of the track 0.53 electrons have left the initially occupied space and the electrons have gained 8.45 eV. The work done by the proton's field, computed separately, agrees to 0.001 eV. Yet the largest \(M\) during the run is \(1.6\times10^{-13}\) electrons, which is rounding error. A restricted propagation, compared at a doubled time step, gives the same total density matrix within \(6\times10^{-14}\) per element.

Two further runs, also at the doubled step, start with a deliberate spin difference: one down orbital is rotated by \(10^{-4}\) or \(10^{-3}\) rad towards an empty one. In both, \(|D|\) at the end is 0.972 times its initial value, so the response is linear in the seed. The factor itself has no special meaning: both orbitals belong to threefold degenerate levels, and other choices among them give about 0.96 to 1.01. Depending on the choice, the difference ends slightly smaller or slightly larger than it began; during this short passage it is not appreciably amplified.

## Contributions that might separate the spins

**A uniform field along the spin axis.** Add \(+\beta\) to \(F_\uparrow\) and \(-\beta\) to \(F_\downarrow\), with \(\beta\) constant in space. Since \([\beta\mathbf 1,P_s]=0\), the density matrices do not notice; the orbitals acquire opposite phases. With \(\beta=1.36\) eV, which corresponds to about 23 500 T and serves only as a severe test of the algebra, the run gives \(M\) below \(10^{-13}\) electrons. Identical potentials are thus sufficient but not necessary: they may differ by a spatial constant.

**An electron carried by the projectile.** Let the proton bring one spin-up electron with density \(n_c\). Its electrostatic field acts equally on both spins, but exchange does not. In the local approximation

\[
v_{x,\uparrow}=-\left[\frac{6(n_\uparrow+n_c)}{\pi}\right]^{1/3},\qquad
v_{x,\downarrow}=-\left[\frac{6n_\downarrow}{\pi}\right]^{1/3}.
\]

Now \(\Delta\ne0\) even when \(D=0\): the equation for \(D\) has acquired a source. With a frozen Gaussian cloud on the same track, the target ends with \(M=0.073\) electrons. The equal-spin result therefore fails for a projectile that brings an unpaired electron of definite spin; a bare proton brings none. The value depends on the basis: with the six track functions introduced below it becomes 0.12 electrons. The frozen cloud gives an order of magnitude for the effect, not a full treatment of a hydrogen atom, whose electron could be deformed or exchanged.

**Spin-orbit coupling.** Near a nucleus of charge \(Z\) the coupling is \((\alpha^2/2)(Z/r^3)\,\mathbf L\cdot\mathbf S\), with \(\alpha\) the fine-structure constant. Keeping the part along the spin axis, with \(S_z=\pm\tfrac12\), adds \(\pm W\), where

\[
W=\frac{\alpha^2Z}{4r^3}L_z .
\]

In a real basis \(L_z\) is imaginary, so \(W^*=-W\). At rest \(F_\downarrow=F_\uparrow^*\), hence \(P_\downarrow=P_\uparrow^*\), and the densities are equal. In motion this relation fails. Conjugating \(i\dot P_\uparrow=[F_\uparrow,P_\uparrow]\) gives \(-i\dot P_\uparrow^*=[F_\uparrow^*,P_\uparrow^*]\), whereas \(P_\downarrow\) must evolve with \(+i\). The collision can therefore turn spin-orbit coupling into spin density.

For silicon with its unscreened charge \(Z=14\), \(W\) shifts the top three occupied levels by up to 0.0070 eV in the 6-31G basis; the value is 0.0066 eV in cc-pVDZ and 0.0073 eV in cc-pVTZ. Acting for the whole passage, this gives these levels a phase of about

\[
\frac{(0.0070\ \mathrm{eV})(0.290\ \mathrm{fs})}{0.658\ \mathrm{eV\,fs}}\approx3\times10^{-3}.
\]

**The proton's magnetic field.** At the silicon nucleus, at closest approach, it is

\[
B=\frac{\mu_0ev}{4\pi b^2}
=\frac{10^{-7}(1.602\times10^{-19})(4.377\times10^6)}{(10^{-10})^2}\ \mathrm T
=7.0\ \mathrm T .
\]

The Zeeman energy is \(4.1\times10^{-4}\) eV, some seventeen times smaller than the spin-orbit shift. Unlike the uniform field above, this one varies across the molecule and can act as a source.

With both terms included, \(M\) starts at zero and reaches at most \(2.5\times10^{-3}\) electrons on this track. The value gives an order of magnitude only: on a track lengthened to 2.1 nm the largest \(M\) is about \(3.6\times10^{-3}\), and in cc-pVDZ on the original track about \(2.8\times10^{-3}\). The figures that follow refer to the original track in 6-31G. Nearly all of this comes from spin-orbit coupling: alone it gives \(2.5\times10^{-3}\) electrons, while the magnetic field alone gives \(8\times10^{-5}\). Spin-flip components are omitted, although they are about as strong: with the spin axis turned into the collision plane, spin-orbit coupling alone gives \(2.3\times10^{-3}\) electrons for an axis along the track and \(2.2\times10^{-3}\) for one across it. The coupling from electron motion in the proton's own field is also omitted.

**Errors common to both spins.** Deflection by an unscreened silicon nucleus would be 2.0 mrad. The energy gain is \(8\times10^{-5}\) of the proton energy, and a free hydrogen atom at 300 K would move roughly \(8\times10^{-4}\) nm during the passage; one bound in silane, where zero-point motion dominates, moves about \(1.4\times10^{-3}\) nm. These change the common potential and give \(D\) no source.

The basis matters far more for the energy. Adding six functions along the track raises the gain from 8.5 to 21.2 eV, so neither value is a converged energy loss; capture and ionisation are poorly described. The number of electrons that leave the initially occupied space rises from 0.53 to 0.88 (lengthening the track to 2.1 nm in 6-31G changes 0.53 only to 0.54, while the energy gain falls to about 8.1 eV), and the largest \(M\) with spin-orbit coupling and the proton's magnetic field from \(2.5\times10^{-3}\) to \(2.9\times10^{-3}\). For the bare proton without spin-dependent terms, \(M\) remains near \(10^{-13}\) electrons in both bases.

## When a rounding error can grow

Consider a static Hartree-Fock state with one doubly occupied real orbital \(i\) and empty orbitals \(a,b\). Apart from the common phase, perturb the two spins oppositely:

\[
\phi_{\uparrow,\downarrow}=\phi_i\pm\sum_a c_a\phi_a .
\]

To first order the total density is unchanged, so the Hartree term is too. Exchange for spin up changes by

\[
\delta F_{ai}=-\sum_b\left[(ab|ii)c_b+(ai|bi)c_b^*\right].
\]

Including the level difference, the amplitudes obey \(i\dot c=Ac+Bc^*\), with

\[
A_{ab}=(\varepsilon_a-\varepsilon_i)\delta_{ab}-(ii|ab),\qquad B_{ab}=-(ia|ib).
\]

Write \(c=x+iy\). The imaginary and real parts give

\[
\dot x=(A-B)y,\qquad \dot y=-(A+B)x,
\]

and therefore \(\ddot x=-(A-B)(A+B)x\). A positive eigenvalue of the product gives oscillation; a negative one, \(-\gamma^2\), gives growth as \(e^{\gamma t}\).

For H\(_2\) stretched to 0.20 nm in 6-31G, the lowest eigenvalue is \(-0.0263\) hartree\(^2\), so \(\gamma=0.162\) in atomic units, or 6.70 fs\(^{-1}\). A propagation without a proton, seeded with a rotation of \(10^{-8}\) rad, grows at 6.71 fs\(^{-1}\). These rates belong to Hartree-Fock in the 6-31G basis. In the larger cc-pVTZ basis the formula gives 6.44 fs\(^{-1}\); the choice of method matters more, since the local spin-density approximation in 6-31G gives only 2.5 fs\(^{-1}\). Define the unpaired up population as half the sum of the absolute eigenvalues of \(D\). For one orbital of each spin with overlap \(S\), the eigenvalues are \(\pm\sqrt{1-|S|^2}\), so this population is \(\sqrt{1-|S|^2}\). It later reaches 1.00 electron: the two occupied orbitals have become nearly orthogonal. Growth from \(10^{-16}\) to \(10^{-2}\) at the Hartree-Fock rate would take

\[
t=\frac{\ln10^{14}}{6.70\ \mathrm{fs^{-1}}}=4.8\ \mathrm{fs}.
\]

A spin density that appears late in an unrestricted run can thus be amplified rounding error. One diagnostic is to change the seed: during linear growth, a tenfold larger seed brings the onset forward by \(\ln10/\gamma\).

## Is the zero physical?

Without spin-dependent terms the many-electron Hamiltonian conserves total spin, so a singlet remains a singlet. A singlet is unchanged by a half-turn of all spins about an axis perpendicular to the chosen one. That turn exchanges up and down, hence \(n_\uparrow=n_\downarrow\) at every point.

For two electrons this can be seen directly. Let \(C_{pq}\) be the amplitude for the up electron in orbital \(p\) and the down electron in \(q\). Then \(P_\uparrow=CC^\dagger\) and \(P_\downarrow=C^TC^*\). A singlet has \(C^T=C\), which also makes \(C^\dagger=C^*\), so the two matrices coincide.

Full configuration interaction for the same stretched H\(_2\), now with the proton passing 0.05 nm from one atom, gives an excitation probability of 0.13 while \(|D|\) stays below \(10^{-13}\). This calculation includes all correlation within 6-31G, but not what the basis omits. The excitation probability is far from converged: it is 0.30 in cc-pVDZ and 0.38 in aug-cc-pVDZ, while \(|D|\) stays at rounding level in both. The occupations quoted below likewise belong to 6-31G. The polarisation that grew in the mean-field run is therefore not a property of the singlet.

Zero spin density does not mean that the electrons are independent pairs. The two largest natural occupations are 1.55 and 0.45 before the collision and 1.66 and 0.33 after it; a single paired determinant would have 2 and 0. Opposite spins can sit on different atoms, with either arrangement equally likely. Nor is an equal number of up and down electrons sufficient: an equal coherent superposition of the lowest singlet and the lowest triplet state with one up and one down electron, taken with real amplitudes, has an unpaired up population of 0.96 electrons. As the relative phase of the two states advances, this population swings between 0.96 and 0.29. At the lower value \(D\) is purely imaginary, so the spin density is zero everywhere for an instant although \(P_\uparrow\ne P_\downarrow\).

## Beside real implantation

Hydrogen is often implanted into silicon at energies of roughly tens to a few hundred keV, so 100 keV is a realistic value; deep layers in power devices need MeV energies. Silane shares the Si–H bond with the implanted material but is not a model of the crystal. A slowing proton can capture an electron. Capture from a closed-shell target does not by itself create spin density: without spin-dependent terms, target and projectile together remain a singlet, and the captured electron is equally likely to be up or down. The \(M\) of roughly 0.1 electrons found above applies to a projectile that arrives with an electron of definite spin. Damaged silicon also contains broken bonds with unpaired electrons. There the closed-shell starting condition fails before the proton arrives, by about one electron per such site, and the result does not apply. The remaining figures are in the numerical output below.

## Values computed for the example and the checks

```
SILANE, LSDA (Slater exchange + VWN), 6-31G, fixed nuclei
proton energy                          100 keV
proton speed                           4.377e+06 m/s
proton speed                           2.001 atomic units
distance of track from Si nucleus      0.10 nm
Si-H bond length                       0.148 nm
track length                           1.270 nm
duration                               0.2902 fs
time step                              0.00193 fs
basis functions / electrons            21 / 18
electrons counted on the grid          18.0031
norm of initial orbital difference     4.723
largest M, bare proton                 1.6e-13 electrons
electrons promoted at end of track     0.5280
energy gained by the electrons         8.450 eV
work done by the proton field          8.451 eV
energy gained, doubled time step       8.439 eV
restricted minus unrestricted density  5.9e-14 (max)
seed angle 1e-04 rad: |D| start, end   1.4142e-04, 1.3752e-04
seed angle 1e-03 rad: |D| start, end   1.4142e-03, 1.3751e-03
uniform Zeeman shift (+ up, - down)    1.361 eV
largest M, uniform Zeeman field        9.7e-14 electrons
final M, projectile with up electron   0.0734 electrons
NEGLECTED EFFECTS IN THE SILANE EXAMPLE
magnetic field of proton at Si         7.01 T
Zeeman energy in that field            4.06e-04 eV
spin-orbit shift, top 3 levels, bare Z 6.97e-03 eV
M at start with both terms             0.0e+00 electrons
largest M with both terms (collinear)  2.51e-03 electrons
deflection by unscreened Si nucleus    2.02 mrad
energy gain / proton energy            8.45e-05
thermal path of an H atom at 300 K     7.9e-04 nm
basis functions with track functions   27
energy gained, wider basis             21.218 eV
largest M, wider basis                 1.1e-13 electrons
STRETCHED H2, 6-31G
bond length                            0.20 nm
lowest eigenvalue of (A-B)(A+B)        -0.02629 hartree^2
growth rate, formula                   6.7028 1/fs
growth rate, propagation               6.7065 1/fs
seed angle                             1e-08 rad
largest unpaired up population (UHF)   1.000 electrons
time for growth from 1e-16 to 1e-2     4.81 fs
full CI: distance of track from atom 1 0.05 nm
full CI: excitation probability        0.1316
full CI: largest |P_up - P_dn|         2.6e-14
full CI: two top occupations before    1.5459, 0.4540
full CI: two top occupations after     1.6633, 0.3346
singlet+triplet mix: unpaired up       0.958 electrons
```
